# Impact-ionisation rates with conserved and with random momentum: a numerical check

```python
"""
Impact ionisation: one electron of energy E -> two electrons + one hole.
Constant squared matrix element U^2/V^2, parabolic bands. Results under test:
  momentum conserved: rate = const * (E-Eth)^2, Eth = Eg(2mc+mv)/(mc+mv)
  random momentum:    rate = const * (E-Eg)^(7/2)
mc, mv: electron and hole masses in free-electron masses; Eg: gap.
Energies in eV, lengths in nm, wave vectors in 1/nm, U in eV nm^3.
U^2 includes spin sums, exchange and the identical-electron factor.
H = hbar^2/(2 m0). Random momentum replaces the Kronecker delta by
cell volume / crystal volume. Material inputs are rough InAs values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar

pi = np.pi
H = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
hbar_eVs = sc.hbar / sc.e
Eg, mc, mv, mlh = 0.354, 0.023, 0.41, 0.026
lattice, eps_r, U = 0.606, 15.0, 2.0
cell = lattice**3 / 4
T, density_cm3, field_MVcm = 300.0, 1e16, 0.03
phonon_rate, valley_gap = 3e12, 0.7
rng = np.random.default_rng(12)
directions = rng.normal(size=(40000, 6))
directions /= np.linalg.norm(directions, axis=1)[:, None]


def threshold_formula(me, mh):
    return Eg * (2 * me + mh) / (me + mh)


def J6_formula(delta, me, mh):
    return pi**3 / 2 * (me**2 * mh / (2*me + mh))**1.5 * delta**2 / H**3


def J9_formula(excess, me, mh):
    return 16*pi**4/105 * (me**2 * mh)**1.5 * excess**3.5 / H**4.5


def rate_conserved(E, mh=mv):
    Eth = threshold_formula(mc, mh)
    delta = (mc + mh) / (2*mc + mh) * max(E - Eth, 0.0)
    return 2*pi/hbar_eVs * U**2/(2*pi)**6 * J6_formula(delta, mc, mh)


def rate_random(E):
    return (2*pi/hbar_eVs * U**2 * cell/(2*pi)**9
            * J9_formula(max(E - Eg, 0.0), mc, mv))


def electron_energy(k_squared, me, alpha):
    g = H * k_squared / me
    return 2*g / (1 + np.sqrt(1 + 4*alpha*g))


def primary_k(E, me, alpha):
    return np.sqrt(me * E * (1 + alpha*E) / H)


def final_energy(points, K, me, mh, alpha):
    k1, k2 = points[..., :3], points[..., 3:]
    kh = np.array([K, 0, 0]) - k1 - k2
    return (electron_energy((k1**2).sum(-1), me, alpha)
            + electron_energy((k2**2).sum(-1), me, alpha)
            + H * (kh**2).sum(-1) / mh)


def lowest_final(K, me, mh, alpha):
    """Convexity and symmetry put both electrons at equal k along K."""
    res = minimize_scalar(
        lambda k: 2*electron_energy(k*k, me, alpha) + H*(K-2*k)**2/mh,
        bounds=(0, K/2), method="bounded", options={"xatol": 1e-11})
    return res.x, res.fun


def threshold_numeric(me, mh, alpha):
    return brentq(lambda E: E - Eg - lowest_final(
        primary_k(E, me, alpha), me, mh, alpha)[1], Eg, 3*Eg)


def ray_integral(E, me, mh, alpha=0.0):
    """Energy-surface integral in (k1,k2) space along random rays."""
    K = primary_k(E, me, alpha)
    k_low, _ = lowest_final(K, me, mh, alpha)
    centre = np.array([k_low, 0, 0, k_low, 0, 0])

    def energy(r):
        return final_energy(centre + r[:, None]*directions,
                            K, me, mh, alpha)
    low = np.zeros(len(directions))
    high = np.full(len(directions), 8.0)
    assert energy(high).min() > E - Eg
    for _ in range(45):
        mid = (low + high) / 2
        inside = energy(mid) < E - Eg
        low, high = np.where(inside, mid, low), np.where(inside, high, mid)
    r = (low + high) / 2
    slope = (energy(r*(1+1e-5)) - energy(r*(1-1e-5))) / (2e-5*r)
    weight = r**5 / slope
    k1 = centre[:3] + r[:, None]*directions[:, :3]
    q2 = ((np.array([K, 0, 0]) - k1)**2).sum(1)
    return pi**3 * weight.mean(), weight, q2


# Threshold: unrestricted minimisation over all six components
Eth = threshold_formula(mc, mv)
for me, mh in ((mc, mv), (0.1, 0.1)):
    E0 = threshold_formula(me, mh)
    K0 = primary_k(E0, me, 0.0)
    found = minimize(lambda x: final_energy(x, K0, me, mh, 0.0),
                     rng.normal(size=6)*0.2, method="BFGS")
    assert abs(Eg + found.fun - E0) < 1e-6
    assert abs(threshold_numeric(me, mh, 0.0) - E0) < 1e-7

# Momentum-conserving integral: size and power (sampling error below 1%)
worst6 = 0.0
for me, mh in ((mc, mv), (0.1, 0.1)):
    E0 = threshold_formula(me, mh)
    values = []
    for x in (0.05, 0.2):
        numeric = ray_integral(E0 + x, me, mh)[0]
        delta = (me + mh)/(2*me + mh)*x
        worst6 = max(worst6, abs(numeric/J6_formula(delta, me, mh) - 1))
        values.append(numeric)
    power6 = np.log(values[1]/values[0]) / np.log(4)
    assert abs(power6 - 2) < 1e-3
assert worst6 < 0.03


# Random-momentum integral: nested energy quadrature
def J9_quadrature(excess):
    def pair(s):
        return quad(lambda e: 1.0, 0, s, weight="alg", wvar=(0.5, 0.5))[0]
    integral = quad(lambda e: np.sqrt(e)*pair(excess-e), 0, excess)[0]
    return (2*pi)**3 * (mc**2*mv)**1.5 / H**4.5 * integral


J9a, J9b = J9_quadrature(0.1), J9_quadrature(0.3)
power9 = np.log(J9b/J9a) / np.log(3)
assert abs(power9 - 3.5) < 1e-5
assert abs(J9b/J9_formula(0.3, mc, mv) - 1) < 1e-5

# The same integral by counting points in nine-dimensional k space
masses = np.repeat([mc, mc, mv], 3)
width = np.sqrt(masses*0.3/H)
hits, samples = 0, 0
for _ in range(10):
    k = rng.uniform(-1, 1, size=(300000, 9)) * width
    hits += np.count_nonzero((H*k**2/masses).sum(1) < 0.3)
    samples += len(k)
volume9 = hits/samples * np.prod(2*width)
integrated = quad(lambda e: J9_formula(e, mc, mv), 0, 0.3)[0]
count_error = volume9/integrated - 1
assert abs(count_error) < 0.04  # about five counting standard errors

# Integrating the conserving result over primary K at fixed energy
M = 2*mc + mv
link = quad(lambda K: 4*pi*K*K*J6_formula(0.3-H*K*K/M, mc, mv),
            0, np.sqrt(M*0.3/H))[0]
assert abs(link/J9_formula(0.3, mc, mv) - 1) < 1e-8

# Worked example and ratio formula
E = 0.60
excess = E - Eg
delta = (mc+mv)/M*(E-Eth)
ratio = rate_random(E)/rate_conserved(E)
ratio_formula = 4*cell/(105*pi**2)*(M/H)**1.5*excess**3.5/delta**2
assert abs(ratio/ratio_formula - 1) < 1e-10
crossing = brentq(lambda x: rate_conserved(x)-rate_random(x),
                  Eth, Eth+0.01, xtol=1e-14)
kh_max = np.sqrt(mv*excess/H)
zone_radius = np.sqrt(3)*pi/lattice
assert kh_max < zone_radius and E < valley_gap


def slope_against(rate, origin):
    h = 1e-5
    return ((np.log(rate(E+h))-np.log(rate(E-h)))
            / (np.log(E+h-origin)-np.log(E-h-origin)))


wrong_K = slope_against(rate_conserved, Eg)
wrong_R = slope_against(rate_random, Eth)

# Neglected effects
alpha = (1-mc)**2/Eg
Eth_np = threshold_numeric(mc, mv, alpha)
parabolic, weight, q2 = ray_integral(E, mc, mv)
np_ratio = ray_integral(E, mc, mv, alpha)[0]/parabolic
up = ray_integral(E+0.005, mc, mv, alpha)[0]
down = ray_integral(E-0.005, mc, mv, alpha)[0]
np_power = np.log(up/down)/np.log((E+0.005-Eth_np)/(E-0.005-Eth_np))
K_th = primary_k(Eth, mc, 0.0)
q_th = K_th*(1-mc/M)
coulomb_U = sc.e/sc.epsilon_0*1e9/(eps_r*q_th**2)
coulomb4 = np.average((q_th**2/q2)**2, weights=weight)
coulomb2 = np.average(q_th**2/q2, weights=weight)
lh_ratio = rate_conserved(E, mlh)/rate_conserved(E)
kT = sc.k*T/sc.e
Nc = 2*(mc*kT/(4*pi*H))**1.5*1e21
F = field_MVcm*0.1  # V/nm
mu = mc*mv/(mc+mv)
field_blur = (H/mu*F**2)**(1/3)
tunnel = 2/F*quad(lambda e: np.sqrt(mc/H*e*(1-e/Eg)), 0, Eg)[0]

print(f"Gap (rough InAs input): {Eg:.3f} eV")
print(f"Electron mass, heavy-hole mass: {mc:.3f}, {mv:.3f} m0")
print(f"Light-hole mass (rough input): {mlh:.3f} m0")
print(f"Lattice constant, cell volume: {lattice:.3f} nm, {cell:.5f} nm^3")
print(f"Matrix-element strength U (round input): {U:.2f} eV nm^3")
print(f"Total mass M: {M:.3f} m0")
print(f"Momentum-conserving threshold Eth: {Eth:.4f} eV")
print(f"Eth minus gap: {1000*(Eth-Eg):.2f} meV")
print(f"Primary wave vector at Eth: {K_th:.4f} 1/nm")
print(f"Numerical power, momentum conserved: {power6:.5f}")
print(f"Numerical power, random momentum: {power9:.5f}")
print(f"Largest ray-integral deviation: {100*worst6:.3f} percent")
print(f"Nine-dimensional count deviation: {100*count_error:.2f} percent")
for energy in (0.40, 0.45, 0.50, 0.60):
    print(f"E={energy:.2f} eV: conserved {rate_conserved(energy):.4e} 1/s,"
          f" random {rate_random(energy):.4e} 1/s")
print(f"At E={E:.2f} eV: E-Eg={excess:.4f} eV, Delta={delta:.4f} eV")
print(f"Random/conserved rate ratio at 0.60 eV: {ratio:.4e}")
print(f"Rates cross above Eth by: {1e6*(crossing-Eth):.2f} micro-eV")
print(f"Conserved slope at 0.60 eV if plotted against E-Eg: {wrong_K:.3f}")
print(f"Random slope at 0.60 eV if plotted against E-Eth: {wrong_R:.3f}")
print(f"Largest hole k at 0.60 eV: {kh_max:.3f} 1/nm")
print(f"Nearest zone-face distance: {zone_radius:.3f} 1/nm")
print(f"Satellite-valley separation (rough input): {valley_gap:.2f} eV")
print(f"Non-parabolicity (two-band estimate): {alpha:.3f} 1/eV")
print(f"Non-parabolic threshold: {Eth_np:.4f} eV")
print(f"Non-parabolic/parabolic rate at 0.60 eV: {np_ratio:.2f}")
print(f"Non-parabolic local power at 0.60 eV: {np_power:.2f}")
print(f"Relative permittivity (rough input): {eps_r:.1f}")
print(f"Bare Coulomb U at parabolic threshold, unit overlap: {coulomb_U:.2f} eV nm^3")
print(f"Parabolic mean q^-4 factor, 0.60 eV relative to Eth: {coulomb4:.3f}")
print(f"Parabolic mean q^-2 factor, 0.60 eV relative to Eth: {coulomb2:.3f}")
print(f"Light-hole threshold, parabolic bands only: {threshold_formula(mc, mlh):.4f} eV")
print(f"Light/heavy-hole rate ratio at 0.60 eV, same U, parabolic bands only: {lh_ratio:.4e}")
print(f"Temperature, thermal energy: {T:.0f} K, {1000*kT:.2f} meV")
print(f"Electron density (round input): {density_cm3:.1e} cm^-3")
print(f"Band-edge occupation estimate n/Nc: {density_cm3/Nc:.3f}")
print(f"Phonon scattering rate (rough input): {phonon_rate:.1e} 1/s")
print(f"Lifetime broadening: {1000*hbar_eVs*phonon_rate:.2f} meV")
print(f"Conserved/phonon rate at 0.60 eV: "
      f"{rate_conserved(E)/phonon_rate:.4e}")
print(f"Electric field (round input): {field_MVcm:.3f} MV/cm")
print(f"Loss-free distance to gain Eth: {Eth/F:.1f} nm")
print(f"Field blurring energy, parabolic curvature term only: {1000*field_blur:.1f} meV")
print(f"Interband tunnelling exponent: {tunnel:.1f}")
print("every check passed")
```

Printed output:

```
Gap (rough InAs input): 0.354 eV
Electron mass, heavy-hole mass: 0.023, 0.410 m0
Light-hole mass (rough input): 0.026 m0
Lattice constant, cell volume: 0.606 nm, 0.05564 nm^3
Matrix-element strength U (round input): 2.00 eV nm^3
Total mass M: 0.456 m0
Momentum-conserving threshold Eth: 0.3728 eV
Eth minus gap: 18.80 meV
Primary wave vector at Eth: 0.4744 1/nm
Numerical power, momentum conserved: 2.00000
Numerical power, random momentum: 3.50000
Largest ray-integral deviation: 0.253 percent
Nine-dimensional count deviation: -0.47 percent
E=0.40 eV: conserved 1.2034e+09 1/s, random 3.3497e+05 1/s
E=0.45 eV: conserved 9.6961e+09 1/s, random 4.3984e+06 1/s
E=0.50 eV: conserved 2.6324e+10 1/s, random 1.9080e+07 1/s
E=0.60 eV: conserved 8.3986e+10 1/s, random 1.1847e+08 1/s
At E=0.60 eV: E-Eg=0.2460 eV, Delta=0.2157 eV
Random/conserved rate ratio at 0.60 eV: 1.4106e-03
Rates cross above Eth by: 95.67 micro-eV
Conserved slope at 0.60 eV if plotted against E-Eg: 2.166
Random slope at 0.60 eV if plotted against E-Eth: 3.232
Largest hole k at 0.60 eV: 1.627 1/nm
Nearest zone-face distance: 8.979 1/nm
Satellite-valley separation (rough input): 0.70 eV
Non-parabolicity (two-band estimate): 2.696 1/eV
Non-parabolic threshold: 0.3951 eV
Non-parabolic/parabolic rate at 0.60 eV: 1.51
Non-parabolic local power at 0.60 eV: 2.64
Relative permittivity (rough input): 15.0
Bare Coulomb U at parabolic threshold, unit overlap: 5.94 eV nm^3
Parabolic mean q^-4 factor, 0.60 eV relative to Eth: 0.613
Parabolic mean q^-2 factor, 0.60 eV relative to Eth: 0.668
Light-hole threshold, parabolic bands only: 0.5202 eV
Light/heavy-hole rate ratio at 0.60 eV, same U, parabolic bands only: 1.6144e-02
Temperature, thermal energy: 300 K, 25.85 meV
Electron density (round input): 1.0e+16 cm^-3
Band-edge occupation estimate n/Nc: 0.114
Phonon scattering rate (rough input): 3.0e+12 1/s
Lifetime broadening: 1.97 meV
Conserved/phonon rate at 0.60 eV: 2.7995e-02
Electric field (round input): 0.030 MV/cm
Loss-free distance to gain Eth: 124.3 nm
Field blurring energy, parabolic curvature term only: 25.1 meV
Interband tunnelling exponent: 42.8
every check passed
```
